\textbf{Question: Where does the Kohn--Sham potential jump when a fraction of an electron is added?}

Take a two-electron atom and add a fraction $\delta$ of an electron. The density changes by an amount of order $\delta$, yet the Kohn--Sham potential $v_s$ is supposed to rise by a finite constant $\Delta_{xc}$, however small $\delta$ is. It is also supposed to vanish at infinity both before and after the addition. How can both statements hold? I am looking for a derivation of the height and the extent of the raised region, with numbers for a one-dimensional soft-Coulomb atom.

\bigskip
\textbf{Answer}

The two statements take the limits $\delta\to0$ and $|x|\to\infty$ in opposite orders. Under the premises (P1)--(P5) below, which include a Kohn--Sham gap larger than the electron affinity, the potential rises by $\Delta_{xc}$ out to a distance $r_c$ that grows like $\ln(1/\delta)$, and it returns to zero beyond that distance. To show this, I locate a crossover in the tail of the density, express $v_s$ through the density and one mixing angle, and prove that the angle switches at the same distance to leading order.

\subsection*{1. Model and premises}

In Hartree atomic units, $M$ electrons on a line have the Hamiltonian
\begin{equation}
H_M=\sum_{i=1}^{M}\left(-\frac12\frac{\partial^2}{\partial x_i^2}-\frac{Z}{\sqrt{1+x_i^2}}\right)+\sum_{i<j}\frac{1}{\sqrt{1+(x_i-x_j)^2}},
\end{equation}
with an assumed softening length of 1 bohr. Call the ground-state energies $E_M$ and the densities $n_M$. The ionization energy and the electron affinity of the two-electron atom are
\begin{equation}
I=E_1-E_2,\qquad A=E_2-E_3 .
\end{equation}
The densities are smooth, positive and even, so I take $x\ge0$. A prime means $d/dx$. The premises are these.

\begin{enumerate}
\item[(P1)] The ground states with $M=1,2,3$ are bound, with $A>0$, and $E_M>E_2-A(M-2)$ for every $M$ other than 2 and 3. For $M=1$ this says $I>A$.
\item[(P2)] At large $x$, each of $n_2$ and $n_3$ is proportional to the squared amplitude for one distant electron with the others in their ground state. The resulting expansions in $1/x$ may be differentiated twice.
\item[(P3)] For $0\le\delta<1$ the density is that of noninteracting electrons in an even, spin-independent potential $v_s^\delta$ that tends to a constant at infinity. This constant is set to zero. The two lowest levels, $\varepsilon_0<\varepsilon_1<0$, have occupations 2 and $\delta$.
\item[(P4)] The spacing $g=\varepsilon_1-\varepsilon_0$ tends, as $\delta\to0$, to its value $g_0$ at $\delta=0$. A constant added to the potential does not change $g$, so this premise leaves the size of a jump open.
\item[(P5)] The Kohn--Sham gap $g_0$ satisfies
\begin{equation}\label{eq:ineq}
\Delta\equiv I-A-g_0>0,\qquad g_0>A .
\end{equation}
\end{enumerate}

\subsection*{2. The density and its two tails}

A mean electron number $2+\delta$ is described by a statistical mixture with weights $p_M\ge0$, where $\sum p_M=1$ and $\sum Mp_M=2+\delta$. By (P1) its energy is at least
\begin{equation}
\sum_M p_ME_M\ge\sum_M p_M\,[E_2-A(M-2)]=E_2-A\delta .
\end{equation}
Equality requires all weights other than $p_2$ and $p_3$ to vanish. The two constraints then give $p_3=\delta$, so the ground-state density is
\begin{equation}\label{eq:n}
n=(1-\delta)\,n_2+\delta\,n_3 .
\end{equation}

A distant electron of the $M$-electron system sees the net charge $Z-M+1$. Up to terms of order $\chi/x^2$, its amplitude $\chi$ obeys
\begin{equation}
-\frac12\chi''-\frac{Z-M+1}{x}\,\chi=(E_M-E_{M-1})\,\chi .
\end{equation}
For $\chi=x^\beta e^{-\kappa x}$ one has $\chi''/\chi=\kappa^2-2\kappa\beta/x+O(x^{-2})$. Matching the constant terms gives $\kappa^2/2=E_{M-1}-E_M$, and matching the $1/x$ terms gives $\kappa\beta=Z-M+1$. By (P2), with positive constants $C_2$ and $C_3$,
\begin{equation}\label{eq:tails}
\begin{aligned}
n_2&\simeq C_2\,x^{2\beta_I}e^{-2\kappa_Ix},&\kappa_I&=\sqrt{2I},&\beta_I&=(Z-1)/\kappa_I,\\
n_3&\simeq C_3\,x^{2\beta_A}e^{-2\kappa_Ax},&\kappa_A&=\sqrt{2A},&\beta_A&=(Z-2)/\kappa_A .
\end{aligned}
\end{equation}

For any density define a local decay rate and a curvature term,
\begin{equation}
k=-\frac{n'}{2n},\qquad B=\frac{(\sqrt n)''}{2\sqrt n}=\frac{n''}{4n}-\frac{k^2}{2},
\end{equation}
and write $k_M$ and $B_M$ for those of $n_M$. At large $x$, Eq.~\eqref{eq:tails} gives $k_2\to\kappa_I$, $k_3\to\kappa_A$ and
\begin{equation}\label{eq:Btails}
B_2=I-\frac{Z-1}{x}+O(x^{-2}),\qquad B_3=A-\frac{Z-2}{x}+O(x^{-2}).
\end{equation}
These four functions are continuous and have finite limits, so they are bounded.

\subsection*{3. The crossover distance}

Let $w=\delta\,n_3/n$ be the share of the three-electron state in the local density. Then
\begin{equation}
\frac{w}{1-w}=\frac{\delta\,n_3}{(1-\delta)\,n_2},\qquad
\left(\ln\frac{w}{1-w}\right)'=2(k_2-k_3).
\end{equation}
On any bounded interval $w=O(\delta)$. At large $x$ the logarithmic slope tends to $2\lambda$, where
\begin{equation}
\lambda=\kappa_I-\kappa_A>0 .
\end{equation}
For small $\delta$ there is therefore a single point $r_c$ with $w=1/2$, and $w$ switches there over a length that stays bounded as $\delta\to0$. That is, $w\to0$ where $r_c-x\to\infty$, and $w\to1$ where $x-r_c\to\infty$.

Inserting Eq.~\eqref{eq:tails} into $(1-\delta)n_2=\delta n_3$ and taking logarithms gives
\begin{equation}
2\lambda r_c=\ln\frac{1-\delta}{\delta}+\ln\frac{C_2}{C_3}+2(\beta_I-\beta_A)\ln r_c+o(1).
\end{equation}
Since $\ln r_c/r_c\to0$, the leading term is
\begin{equation}\label{eq:rc}
r_c\simeq\frac{\ln(1/\delta)}{2\left(\sqrt{2I}-\sqrt{2A}\right)} .
\end{equation}
Apart from powers of $x$, the tail falls as $e^{-2\sqrt{2I}\,x}$ inside $r_c$ and as $\delta\,e^{-2\sqrt{2A}\,x}$ outside.

Both $n'/n$ and $n''/n$ are averages of their two-electron and three-electron values with weights $1-w$ and $w$. Hence $k=(1-w)k_2+wk_3$. Substituting this and $n_M''/(4n_M)=B_M+k_M^2/2$ into the definition of $B$ gives
\begin{equation}\label{eq:Bmix}
B=(1-w)B_2+wB_3+\tfrac12w(1-w)(k_2-k_3)^2 .
\end{equation}

\subsection*{4. The tails fix the highest occupied level}

By (P3) the real, normalized Kohn--Sham orbitals satisfy
\begin{equation}\label{eq:ks}
\varphi_j''=2(v_s^\delta-\varepsilon_j)\varphi_j,\qquad n=2\varphi_0^2+\delta\,\varphi_1^2 .
\end{equation}
By the oscillation theorem, $\varphi_0$ is even and nodeless, and $\varphi_1$ is odd with its single node at the origin. Choose both positive for $x>0$.

In a potential that tends to zero, a bound orbital has $\varphi_j'/\varphi_j\to-\sqrt{-2\varepsilon_j}$. The highest occupied orbital thus sets the decay rate of the density at infinity. That rate is $\kappa_I$ for $\delta=0$ and $\kappa_A$ for every $\delta>0$, so
\begin{equation}\label{eq:homo}
\varepsilon_0=-I\quad(\delta=0),\qquad \varepsilon_1=-A\quad(\delta>0).
\end{equation}
At $\delta=0$ the occupied orbital is $\sqrt{n_2/2}$, and Eq.~\eqref{eq:ks} gives
\begin{equation}\label{eq:v0}
v_s^0=-I+B_2 .
\end{equation}
The empty level of this potential lies at $-I+g_0$. As soon as it is occupied it lies at $-A$, which is higher by $\Delta$. By (P4) the lower level moves from $-I$ to $-A-g_0$, also a rise of $\Delta$.

\subsection*{5. The potential in terms of a mixing angle}

For $\delta>0$ put $\rho=\sqrt n$ and define an angle $\theta$ by
\begin{equation}
\sqrt2\,\varphi_0=\rho\cos\theta,\qquad \sqrt\delta\,\varphi_1=\rho\sin\theta .
\end{equation}
Then $\theta(0)=0$, and $\theta\to\pi/2$ at infinity because $\varphi_0$ decays faster than $\varphi_1$. The two orbital equations become
\begin{equation}
\begin{aligned}
(\rho''-\rho\theta'^2)\cos\theta-(2\rho'\theta'+\rho\theta'')\sin\theta&=2(v_s^\delta-\varepsilon_0)\rho\cos\theta,\\
(\rho''-\rho\theta'^2)\sin\theta+(2\rho'\theta'+\rho\theta'')\cos\theta&=2(v_s^\delta-\varepsilon_1)\rho\sin\theta .
\end{aligned}
\end{equation}
Multiply the first by $\cos\theta$ and the second by $\sin\theta$, add them, and use $\varepsilon_1=-A$ and $\varepsilon_0=-A-g$:
\begin{equation}\label{eq:v}
v_s^\delta=-A+B-g\cos^2\theta-\tfrac12\theta'^2 .
\end{equation}
Taking $\cos\theta$ times the second minus $\sin\theta$ times the first eliminates the potential. After multiplication by $\rho$ this gives
\begin{equation}\label{eq:theta}
(n\theta')'=-g\,n\sin2\theta .
\end{equation}
The quantity $n\theta'=\sqrt{2\delta}\,(\varphi_0\varphi_1'-\varphi_1\varphi_0')$ vanishes at infinity, so integration yields
\begin{equation}\label{eq:int}
\theta'(x)=g\int_0^\infty\frac{n(x+s)}{n(x)}\,\sin2\theta(x+s)\,ds>0 .
\end{equation}
The angle therefore increases monotonically and passes $\pi/4$ at a single point, which I call $X$.

\subsection*{6. The angle switches at the crossover}

\textbf{(a) The switch has bounded width.} Let $K$ be a bound on $|k_2|$ and $|k_3|$, and hence on $|k|$. Then $n(x+s)/n(x)\ge e^{-2K}$ for $0\le s\le1$. Fix a small $\eta>0$. If $\theta(x)\ge\eta$ and $\theta(x+1)\le\pi/2-\eta$, Eq.~\eqref{eq:int} gives
\begin{equation}
\theta'(x)\ge g\,e^{-2K}\sin2\eta .
\end{equation}
By (P4) the right side stays above a positive constant as $\delta\to0$. The angle thus climbs from $\eta$ to $\pi/2-\eta$ within a bounded length. It follows that $\theta\to0$ where $X-x\to\infty$, and $\theta\to\pi/2$ where $x-X\to\infty$.

In both cases $\sin2\theta(x+s)\to0$ at each fixed $s$. By Eqs.~\eqref{eq:n} and \eqref{eq:tails}, $n(x+s)/n(x)$ is at most $e^{-\kappa_As}$ times a constant independent of $x$ and $\delta$. Dominated convergence in Eq.~\eqref{eq:int} then gives $\theta'\to0$ on both sides of the switch.

\textbf{(b) The switch does not come early.} For fixed $R$, the normalization of $\varphi_1$ and the monotonicity of $\theta$ give
\begin{equation}
\delta=2\int_0^\infty n\sin^2\theta\,dx\ge2\sin^2\theta(R)\int_R^\infty n\,dx .
\end{equation}
Hence $\tan\theta(R)=O(\sqrt\delta)$, and $X\to\infty$. The further growth of the angle is measured by $q=(\ln\tan\theta)'=2\theta'/\sin2\theta$. Equation~\eqref{eq:theta} reads $\theta''=2k\theta'-g\sin2\theta$, so
\begin{equation}\label{eq:q}
q'=2kq-q^2\cos2\theta-2g\ \ge\ 2kq-q^2-2g .
\end{equation}
At $q=\lambda$, $k=\kappa_I$ and $g=g_0$ the last expression equals
\begin{equation}\label{eq:barrier}
2\kappa_I\lambda-\lambda^2-2g_0=\kappa_I^2-\kappa_A^2-2g_0=2\Delta>0 .
\end{equation}

Suppose that $X\le fr_c$ with a fixed $f<1$ along some sequence $\delta\to0$. Then $w\to0$ uniformly up to $X$. Since $\sin2\theta$ equals 1 at $X$ and is at most 1 elsewhere, Eq.~\eqref{eq:int} gives
\begin{equation}
q(X)\le\frac{2g}{n(X)}\int_X^\infty n\,dx\ \longrightarrow\ \frac{g_0}{\kappa_I}<\lambda,
\end{equation}
where the last inequality follows from Eq.~\eqref{eq:barrier}.

For a large fixed $R$ and small $\delta$, the rate $k$ is as close to $\kappa_I$ on $[R,X]$ as we wish. Equations~\eqref{eq:q} and \eqref{eq:barrier} then give $q'>0$ wherever $q=\lambda$ on that interval, so $q$ cannot cross $\lambda$ downward. Since $q$ ends below $\lambda$, it is below $\lambda$ throughout. Integrating $q$ and using Eq.~\eqref{eq:rc}, we find
\begin{equation}
1=\tan\theta(X)\le\tan\theta(R)\,e^{\lambda fr_c}\le\delta^{(1-f)/2+o(1)}\longrightarrow0 .
\end{equation}
This is a contradiction. For each $f<1$, therefore, $X>fr_c$ once $\delta$ is small enough.

\textbf{(c) The switch does not come late.} The function $\psi=\rho\theta$ is positive for $x>0$. Since $(n\theta')'=\rho\psi''-\rho''\psi$, Eq.~\eqref{eq:theta} becomes
\begin{equation}
\psi''=2\left(B-g\,\frac{\sin2\theta}{2\theta}\right)\psi .
\end{equation}
Fix $f>1$. For $x\ge fr_c$, Eqs.~\eqref{eq:Btails} and \eqref{eq:Bmix} give $B\to A$ uniformly. Because $g_0>A$, there are constants $\theta_*>0$ and $\omega>0$ such that, for small $\delta$, $\psi''\le-\omega^2\psi$ wherever $\theta\le\theta_*$ in this region.

By Sturm's comparison theorem, a function obeying this inequality cannot stay positive over a length greater than $\pi/\omega$. The angle therefore reaches $\theta_*$ no later than $fr_c+\pi/\omega$. By (a) it reaches $\pi/4$ within a further bounded length. As $f>1$ is arbitrary, this and (b) give
\begin{equation}\label{eq:X}
X/r_c\to1\qquad(\delta\to0).
\end{equation}

\subsection*{7. The plateau}

Subtracting Eq.~\eqref{eq:v0} from Eq.~\eqref{eq:v} gives
\begin{equation}
v_s^\delta-v_s^0=I-A-g\cos^2\theta-\tfrac12\theta'^2+(B-B_2).
\end{equation}
For $x\le fr_c$ with $f<1$, both $r_c-x$ and $X-x$ diverge, by Eq.~\eqref{eq:X}. Then $w$, $\theta$ and $\theta'$ tend to zero, $B-B_2\to0$ by Eq.~\eqref{eq:Bmix}, and the right side tends to $I-A-g_0$. For $x\ge fr_c$ with $f>1$, we have instead $B\to A$, $\cos\theta\to0$ and $\theta'\to0$, so the right side of Eq.~\eqref{eq:v} tends to zero. As $\delta\to0^+$, uniformly in each region,
\begin{equation}\label{eq:result}
\boxed{\begin{aligned}
v_s^\delta(x)-v_s^0(x)&\to\Delta&&\text{for }|x|\le fr_c,\ f<1,\\
v_s^\delta(x)&\to0&&\text{for }|x|\ge fr_c,\ f>1 .
\end{aligned}}
\end{equation}
This holds under (P1)--(P5), with $r_c$ given by Eq.~\eqref{eq:rc}.

At fixed $\delta>0$ and $x\to\infty$, the quantities $1-w$, $\cos\theta$ and $\theta'$ decay exponentially. Equations~\eqref{eq:Btails} and \eqref{eq:v} then give $v_s^\delta=-(Z-2)/x+O(x^{-2})$. Taking $\delta\to0^+$ first gives instead $\Delta-(Z-1)/x+O(x^{-2})$. The two statements in the question are thus the two iterated limits
\begin{equation}
\lim_{x\to\infty}\lim_{\delta\to0^+}(v_s^\delta-v_s^0)=\Delta,\qquad
\lim_{\delta\to0^+}\lim_{x\to\infty}(v_s^\delta-v_s^0)=0 .
\end{equation}

The exchange-correlation potential is defined by $v_s=v_{\rm ext}+v_H+v_{xc}$. The external potential does not depend on $\delta$. The interaction is at most 1, so the Hartree potential changes by at most $\delta\int|n_3-n_2|\,dx\le5\delta$. The whole jump at fixed $x$ therefore belongs to $v_{xc}$, and the plateau height is the derivative discontinuity:
\begin{equation}\label{eq:gap}
\Delta_{xc}\equiv\lim_{\delta\to0^+}\left(v_{xc}^\delta-v_{xc}^0\right)=\Delta,\qquad I-A=g_0+\Delta_{xc}.
\end{equation}

\subsection*{8. Numerical illustration}

Take $Z=3$, a one-dimensional model of Li$^+$ with $\delta$ electrons added. I compute the energies by the Rayleigh--Ritz method, taking the two-electron ground state as a singlet and the three-electron one as an odd-parity doublet. The basis functions for one, two and three electrons are
\begin{equation}
\begin{gathered}
e^{-ax_1^2/2},\qquad e^{-[ax_1^2+bx_2^2+\gamma_2(x_1+x_2)^2]/2},\\
(1-P_{13})\,x_3\,e^{-[a(x_1^2+x_2^2)+cx_3^2+\gamma_3(x_1+x_2+x_3)^2]/2},
\end{gathered}
\end{equation}
where $P_{13}$ exchanges the two electrons of equal spin. The assumed basis parameters are $\gamma_2=0.1$, $\gamma_3=0.05$, exponents $a$ and $b$ from the set $0.4\times(2.5)^m$, and exponents $c$ from the set $0.05\times 4^m$, with $m=0,1,2$. This makes 3, 9 and 9 functions, and the numbers below are those of the model in these bases.

Every matrix element reduces to Gaussian moments, to the average of the soft-Coulomb function over a Gaussian of variance $\sigma^2$,
\begin{equation}
U=\int_{-\infty}^{\infty}\frac{e^{-y^2/2\sigma^2}}{\sqrt{2\pi\sigma^2}}\,\frac{dy}{\sqrt{1+y^2}}=\frac{e^{1/(4\sigma^2)}}{\sqrt{2\pi\sigma^2}}\,K_0\!\left(\frac{1}{4\sigma^2}\right),
\end{equation}
and to the derivative of $U$ with respect to $\sigma^2$. Here $K_0$ is the modified Bessel function. The lowest eigenvalues are $E_1=-2.336$, $E_2=-3.895$ and $E_3=-4.193$ hartree, so $I=1.56$ and $A=0.30$ hartree.

The Kohn--Sham gap follows from $n_2$. Write an odd trial orbital as $u\varphi_0$ with $\varphi_0=\sqrt{n_2/2}$. One integration by parts shows that its energy above $\varepsilon_0$ is $\frac12\int\varphi_0^2u'^2dx$ divided by its squared norm. Hence
\begin{equation}
g_0=\min_{u\ \rm odd}\frac{\int n_2\,u'^2\,dx}{2\int n_2\,u^2\,dx}.
\end{equation}
With $u$ a combination of $x$, $x^3$ and $x^5$, the computed density gives $g_0=0.80$ hartree. These values satisfy $I>A>0$ and both inequalities in Eq.~\eqref{eq:ineq}. By Eq.~\eqref{eq:gap} the plateau height is
\begin{equation}
\Delta_{xc}=I-A-g_0=0.46\ \text{hartree},
\end{equation}
which is 37 percent of the fundamental gap $I-A$. In agreement with Eq.~\eqref{eq:homo}, it lifts the level $\varepsilon_1$ from $-0.76$ to $-0.30$ hartree.

The decay constants are $\kappa_I=1.77$ and $\kappa_A=0.77$ per bohr. The leading term \eqref{eq:rc} places the edge of the plateau at 4.6 bohr for $\delta=10^{-4}$, at 9.3 bohr for $\delta=10^{-8}$, and at 18.5 bohr for $\delta=10^{-16}$. To this order, each reduction of $\delta$ by a factor of ten moves the edge outward by 1.2 bohr, while the height in Eq.~\eqref{eq:result} stays at 0.46 hartree.